# Koster–Slater Bound Level in a Chain, with an Oxide Trap Example, part 2

The problem is whether changing the energy of one site by $U$ binds an electron for any nonzero $U$. The questioner's first objection was that a shallow well in three dimensions can fail to bind.

The model is a one-electron infinite chain with sites $n$, spacing $a$, one orbital per site and nearest-neighbour hopping $-t$, $t>0$. Site 0 has energy $U$ and all others zero. A state has amplitudes $\psi_n$. Energies $E$ are measured from the band centre. With dimensionless wavenumber $k$, the band is $E(k)=-2t\cos k$, from $-2t$ to $2t$.

Outside the band, the perfect chain's Green function between sites $n$ apart is

$$G_n=\frac{\operatorname{sgn}(E)\,z^{|n|}}{R},\qquad R=\sqrt{E^2-4t^2},\qquad z+\frac1z=-\frac Et,\quad |z|<1 .$$

The Koster–Slater equation $1=UG_0$ gives exactly one bound level,

$$E=\operatorname{sgn}(U)\sqrt{U^2+4t^2}.$$

Its amplitudes vary as $z^{|n|}$, with $z=(U-E)/(2t)$, $|z|=e^{-\kappa}$ and $\sinh\kappa=|U|/(2t)$. The amplitude decay length is $a/\kappa$ and the weight on the defect is $|U|/|E|$. For $U<0$ the depth below the band edge is $\Delta=|E|-2t$; for $|U|\ll2t$, $\Delta\simeq U^2/(4t)$.

Chain ends matter. For a chain occupying sites $n\ge1$ with the defect at site $m$, an image source of opposite sign at $-m$ represents the missing site 0:

$$G^{\rm half}_{m,m}=G_0\,(1-z^{2m}) .$$

For $U<0$, with $x=z$ between 0 and 1, the half-chain condition is

$$\frac1{|U|}=\frac{1-x^{2m}}{t(1/x-x)}
=\frac{x+x^3+\cdots+x^{2m-1}}{t},$$

so binding requires $|U|>t/m$.

The next question is whether a defect that also alters the bonds beside it can restore a threshold in the infinite chain.

**A:** It can. Let the two hoppings next to site 0 be $-t'$, with $t'>0$. A state below the band that is symmetric about the defect has $\psi_n=cx^{|n|}$ for $n\ne0$, with $E=-t(x+1/x)$. At site 1,

$$Ecx=-tcx^2-t'\psi_0 .$$

The left side is $-tcx^2-tc$, so $\psi_0=tc/t'$. At site 0,

$$(E-U)\psi_0=-2t'cx\quad\Longrightarrow\quad U=-\frac tx-tx+\frac{2t'^2x}{t}.$$

The derivative of the right side with respect to $x$ is $t(1/x^2-1)+2t'^2/t$, which is positive. As $x$ goes from 0 to 1, the required $U$ rises from $-\infty$ to its largest value. The level below the band therefore needs

$$U<\frac{2(t'^2-t^2)}t .$$

With $t'=t$, any negative $U$ works. With weaker bonds, $t'<t$, the attraction must exceed a finite threshold. The claim concerns a purely on-site perturbation.

**Q:** My first objection was about three dimensions. What becomes of it?

**A:** It is right there. On a simple cubic lattice with the same type of hopping, the band energy is $-2t(\cos k_x+\cos k_y+\cos k_z)$ and the lower edge is $-6t$. Near that edge the Green function contains

$$\int\frac{4\pi k^2\,dk}{tk^2},$$

which is finite at small $k$. So $|G_0|$ has a finite largest value at the edge, and binding requires $|U|>1/|G_0(-6t)|$.

To evaluate it, use $1/A=\int_0^\infty e^{-As}ds$ for the positive denominator $A=6t-2t(\cos k_x+\cos k_y+\cos k_z)$. The three wavenumber integrals then separate:

$$|G_0(-6t)|=\int_0^\infty e^{-6ts}\,[I_0(2ts)]^3\,ds ,$$

where $I_0(y)=\frac1{2\pi}\int_{-\pi}^{\pi}e^{y\cos k}dk$ is a modified Bessel function. Numerical integration gives a threshold of $3.957\,t$.

**Q:** Then put numbers in. What would represent a trap in a high-k gate oxide?

**A:** Take rough values in the regime of an electron trap at an oxygen vacancy in HfO$_2$: $a=0.35$ nm, $t=1.0$ eV and $U=-2.5$ eV. The level is

$$E=-\sqrt{(2.5)^2+4(1.0)^2}=-\sqrt{10.25}=-3.20\ {\rm eV},$$

measured from the band centre. The band edge is at $-2.00$ eV, so the trap depth is

$$\Delta=3.20-2.00=1.20\ {\rm eV}.$$

The weak-defect expression gives $6.25/4=1.56$ eV, which is 30% above this depth. This defect is not weak.

The decay factor is $z=(-2.50+3.20)/2=0.35$, and $\kappa=1.05$. The amplitude decay length is $0.35/1.05=0.33$ nm. The defect site carries $2.50/3.20=0.78$ of the probability.

Direct integration for $G_0$ at this energy gives $-0.400$ eV$^{-1}$, and $(-2.5)(-0.400)=1$, as the Koster–Slater equation requires.

**Q:** Does this establish that such a vacancy has a depth of 1.2 eV?

**A:** No. I chose $U$ to put the level in a plausible range. Trap depths of the order of one electronvolt are a reasonable rough scale for this oxide, but they depend on the charge state and atomic structure. The conduction band of HfO$_2$ is built mainly from several Hf $d$ orbitals, and a vacancy is a missing oxygen atom, so "one site" stands for a group of orbitals.

The model's band-edge mass follows from $E(k)\simeq-2t+tk^2$. With physical wavenumber $k/a$, comparison with $\hbar^2(k/a)^2/(2m^*)$ gives $m^*=\hbar^2/(2ta^2)$, here 0.31 electron masses. Tunnelling masses used for HfO$_2$ are often somewhat smaller, roughly one or two tenths. The assumption that fails most plainly is the single dimension, and its effect depends on what is held fixed.

**Q:** Then hold something fixed and tell me how far the number moves.

**A:** With $t$ and $U$ both fixed, the cubic threshold is 3.96 eV. The defect has only 2.5 eV, so the on-site shift alone binds nothing. The Coulomb tail of a charged defect, discussed below, can still bind a much shallower level.

Alternatively, keep $U$ and the total bandwidth fixed. The chain has width $4t$, and the cubic band has width $12t_{\rm c}$, so $t_{\rm c}=t/3$. The threshold falls to 1.32 eV and the defect binds at a depth of 0.78 eV, 35% less than in the chain. Diagonalization of a cube of $15^3$ sites reproduced this depth to within $10^{-5}$ eV. With the unreduced $t$, it had no level below $-6t$.

The band mass matters too. A chain has only one mass, so it cannot represent anisotropy, but it shows the effect of a heavier electron. Doubling the mass halves $t$. With $U$ fixed, the depth in the chain becomes 1.69 eV, 41% more than before, because a heavier electron pays less to be confined.

**Q:** A vacancy can be charged. Your potential stops after one site, but a Coulomb potential does not.

**A:** Keep $U$ on the defect and add, on every other site,

$$V_n=-\frac{Ze^2}{4\pi\varepsilon_0\varepsilon a|n|} .$$

Here $Z$ is the charge seen by the electron in units of $e$, and $\varepsilon$ is the relative permittivity. I take rough values of 20 for the static response and 4.5 for the electronic response alone.

In the chain, the lowest level moves down by 0.04 eV for $Z=1$ and by 0.09 eV for $Z=2$, with static screening. For $Z=1$ with electronic screening it moves down by 0.23 eV. The tail is therefore a modest correction or a substantial one, according to whether the ions have time to respond. The proof that there is a single bound level does not cover this extended potential.

**Q:** What about a second electron, and the ions that move around the first?

**A:** Both are outside the model, and neither is small by default. Two electrons at distance $a$ repel with energy $e^2/(4\pi\varepsilon_0\varepsilon a)$, which is 0.91 eV with $\varepsilon=4.5$. This is comparable with the depth, so the one-electron level does not tell us where a second electron would lie.

For the lattice, imagine a charge $e$ on a sphere of radius $a$. The field energy outside it is $e^2/(8\pi\varepsilon_0\varepsilon a)$. The energy released when the ions add their response to that of the electrons is

$$\frac{e^2}{8\pi\varepsilon_0a}\left(\frac1{4.5}-\frac1{20}\right)=0.35\ {\rm eV}.$$

This is an electrostatic scale, not a calculated relaxation of HfO$_2$. It is 29% of the chain's trap depth, enough for the energy of a fast optical transition to differ appreciably from that of a slow thermal one.

**Q:** A gate oxide is only a few nanometres thick. You said that ends matter. Do they destroy this level?

**A:** For a defect in the middle of the film they hardly change its energy. Take 13 sites, a thickness of 4.55 nm, with the defect in the middle and impenetrable ends. The first missing site on each side is 7 spacings away. The two nearest images change the Green function to

$$G_0(1-2z^{14}),$$

apart from terms of order $z^{28}$. The condition is then $R=|U|(1-2z^{14})$. Since $E^2=R^2+4t^2$, a small change of $R$ changes $|E|$ by $R/|E|$ times as much, and the level rises by

$$\frac{2U^2z^{14}}{|E|}\simeq1.7\times10^{-6}\ {\rm eV}.$$

Diagonalization of the 13-site film gives the same value. A defect at an end is another matter. For $m=1$ the half-chain condition gives $x=t/|U|=0.4$ and $E=-t(x+1/x)=-2.90$ eV, so the depth falls from 1.20 to 0.90 eV.

**Q:** And with the gate voltage on?

**A:** Take 2 MV/cm, which is 40% of a rough breakdown field of 5 MV/cm. The electron's energy changes by $0.2\ {\rm eV/nm}\times0.35\ {\rm nm}=0.07$ eV per site. Set the field energy to zero at the defect. The bound state is symmetric, so contributions from the two sides cancel to first order. In the film, the remaining shift is $-0.9$ meV.

The field could in principle free the electron into the oxide's own band. The local band edge would have to fall by 1.20 eV, which takes $1.20/0.2=6.0$ nm. The film ends long before that, so the contacts are the nearer way out.

**Q:** If the electron can leave through a contact, in what sense is it bound?

**A:** In the sense of the isolated chain. With contacts it becomes a state of finite lifetime.

Model each contact as a half-infinite chain with the same hopping $t$, its band centre placed at the trap energy. Let $g$ be the Green function on the contact's first site. Removing that site leaves an identical contact, so at the band centre $g=1/(0-t^2g)$, or $g^2=-1/t^2$. The solution for outgoing electrons is $g=-i/t$. It adds $t^2g=-it$ to the energy of each end site of the film.

The trap energy then acquires an imaginary part $-\Gamma/2$, and the probability decays as $e^{-\Gamma\tau/\hbar}$ with time $\tau$. With the field of 2 MV/cm applied, the 13-site film gives $\Gamma=1.3\times10^{-5}$ eV and

$$\frac\hbar\Gamma=5\times10^{-11}\ {\rm s}.$$

**Q:** Fifty picoseconds is a poor trap. Is that a prediction for a transistor?

**A:** No. It assumes a defect in the middle of the film, empty contact states at the trap energy, matched leads and one-dimensional elastic tunnelling. With the defect three sites nearer either contact, the same model gives less than $10^{-12}$ s. A real stack can have a thin interlayer between the silicon and the high-k oxide. An added barrier of thickness $d$ and decay constant $\lambda$ multiplies the tunnelling rate through that side by roughly $e^{-2\lambda d}$. The rate through the other contact is unchanged. In this film the field makes the two rates unequal: about 90% of the escape is through the contact on the side where the field lowers the electron's energy. A barrier on that side alone can lengthen the lifetime about tenfold at most, and a barrier on the other side alone changes it little. A larger gain needs both sides suppressed. The number does show that a sharply defined energy does not imply long retention of charge.

**Q:** Could heat release the electron first?

**A:** At 358 K the thermal energy is 0.031 eV, and the depth is 39 times larger. The Boltzmann factor is of order $10^{-17}$, so thermal excitation into the oxide band is strongly suppressed at this depth. It is a factor, not an escape rate, and it is sensitive to the depth: the reductions discussed above enter its exponent.

**Q:** Then what may I safely take from the one-dimensional result when I look at a gate stack?

**A:** The mechanism: a local shift of orbital energy can pull a state out of a band. For a shift confined to one site of an otherwise perfect crystal, whether it does depends on the sign of the shift and on its size compared with the threshold that the crystal's Green function sets for that sign. In a gap between two bands the Green function can keep one sign from edge to edge. A level then lies in the gap only for shifts between two limits, because a larger shift carries it into the other band. The rule also does not cover the Coulomb tail of a charged defect, which can help to bind the electron. The absence of a threshold was proved here for the infinite chain with a purely on-site defect; it fails near a chain end, with weakened bonds beside the defect, and in the simple cubic lattice. For a defect in HfO$_2$, the depth needs the real bands, the relaxed atomic structure and the charge state. The numerical output below lists the main values behind these estimates.

## Calculated quantities

```
Spacing a = 0.35 nm
Hopping t = 1.00 eV
On-site shift U = -2.50 eV
Band edges = -2.00, 2.00 eV
Level from formula = -3.201562 eV
Level from 401-site diagonalization = -3.201562 eV
G_0 at level, by quadrature = -0.400000 1/eV
U*G_0 at level = 1.000000
Depth below band edge = 1.2016 eV
Depth from weak-U law = 1.5625 eV
Decay factor z = 0.3508
kappa per site = 1.0476
Amplitude decay length = 0.3341 nm
Weight on defect site = 0.7809
Band-edge mass = 0.311 electron masses
Depths for other U: U (eV), diagonalized (eV), formula (eV)
  -0.1  0.002498  0.002498
  -0.5  0.061553  0.061553
  -1.0  0.236068  0.236068
  -2.0  0.828427  0.828427
Cubic threshold |U|, same t = 3.957 eV
Cubic threshold |U|, same width = 1.319 eV
Cubic depth, same width = 0.7830 eV
Coulomb tail: charge (e), permittivity, level shift (eV)
  1  20.0  -0.0443
  2  20.0  -0.0930
  1  4.5  -0.2335
Repulsion at distance a, optical = 0.914 eV
Lattice polarization, radius a = 0.354 eV
Depth with doubled mass (t/2) = 1.6926 eV
Film thickness = 4.55 nm
Film-end level shift = 1.67e-06 eV
Gate field = 2.0 MV/cm
Rough breakdown field = 5.0 MV/cm
Field energy per site = 0.0700 eV
Field-induced level shift = -8.87e-04 eV
Contact-induced width = 1.31e-05 eV
Escape time to contacts = 5.02e-11 s
Temperature = 358 K
Thermal energy = 0.0309 eV
Depth / thermal energy = 38.9
Boltzmann factor for depth = 1.22e-17
```
